Oxygen's triplet and two singlets: exchange, mixing and the measured spacings

Q: Oxygen gas has a triplet ground term, ³Σg⁻, and two low singlets, ¹Δg and ¹Σg⁺, measured at 0.98 and 1.63 eV above it. All three are said to come from the same two electrons. What model would let me calculate their spacing?

A: Put two electrons in the antibonding π* pair, which I call x and y. Every other occupied orbital is full. Keep all orbitals and both nuclei fixed, keep this one configuration, and omit spin-orbit coupling. The full orbitals then contribute a constant, and each π* electron has the same one-electron energy. What separates the terms is the repulsion 1/r₁₂ between the two electrons, in atomic units. For real orbitals define

(pq|rs) = ∫∫ p(1)q(1) r(2)s(2)/r₁₂ dV₁dV₂,

J_xx = (xx|xx), J_xy = (xx|yy), K = (xy|xy).

K is the exchange integral. It is also the electrostatic self-repulsion of the charge distribution xy, so it is positive.

Q: How many states are there, and which belongs to which term?

A: Four spin orbitals hold two electrons in 4·3/2 = 6 ways. Write xy for x(1)y(2), and so on. The antisymmetric spatial function takes the three symmetric spin functions; the three symmetric spatial functions take the singlet spin function:

triplet: (xy − yx)/√2
singlets: (xy + yx)/√2, (xx − yy)/√2, (xx + yy)/√2.

To name them, use π± = (x ± iy)/√2, which carry axial angular momentum ±1. Multiplying out,

π₊(1)π₊(2) = ½[(xx − yy) + i(xy + yx)].

The first two singlets are therefore the real and imaginary parts of a function with angular momentum 2. They form the Δ term. The function xx + yy is unchanged by rotation and by the reflection y → −y, so it is Σ⁺. The function xy − yx is unchanged by rotation but changes sign under that reflection, so it is Σ⁻. Two g orbitals give g states.

Q: Now the energies. I do not want them read off a rule.

A: For the functions (xy ∓ yx)/√2, the two direct products each give J_xy. The cross product is

⟨xy|1/r₁₂|yx⟩ = ∫∫ x(1)y(1) y(2)x(2)/r₁₂ = K.

Hence the repulsion is ½(J_xy + J_xy ∓ 2K) = J_xy ∓ K. For (xx ∓ yy)/√2, the direct products give J_xx and J_yy = J_xx, while

⟨xx|1/r₁₂|yy⟩ = ∫∫ x(1)y(1) x(2)y(2)/r₁₂ = K.

So, apart from the common constant,

E(³Σ⁻) = J_xy − K
E(¹Δ) = J_xy + K, from (xy + yx)/√2
E(¹Δ) = J_xx − K, from (xx − yy)/√2
E(¹Σ⁺) = J_xx + K.

No matrix elements connect different singlets here. Those between xy + yx and the other two change sign under x → −x. The one between xx − yy and xx + yy is ½(J_xx − J_yy) = 0.

Q: You have given Δ two energies. Are they equal by decree?

A: They are equal because the molecule has an axis. Let φ be the angle about it and write x = F cos φ, y = F sin φ, where F does not depend on φ. Then

xy = ½F² sin 2φ
½(x² − y²) = ½F² cos 2φ.

The second distribution is the first turned by 45°, and turning a charge distribution does not change its self-repulsion. Therefore

K = ¼[(xx|xx) + (yy|yy) − 2(xx|yy)] = ½(J_xx − J_xy),

J_xx = J_xy + 2K.

The two Δ energies now agree, and subtraction gives

E(¹Δ) − E(³Σ⁻) = (J_xy + K) − (J_xy − K) = 2K
E(¹Σ⁺) − E(¹Δ) = (J_xx + K) − (J_xx − K) = 2K.

Q: Equal steps look like an accident of algebra. Is there a physical reason?

A: The complex orbitals show one. Both π₊ and π₋ have the density ½F², so two electrons in π₊ have the same direct repulsion as one electron in each: J₊₊ = J₊₋. The Δ term has both electrons in π₊, or both in π₋, and lies at J₊₊. The Σ terms have one in each and lie at J₊₋ ± K±, where K± is the exchange integral of the complex pair. Δ is therefore midway between them.

The name "exchange integral" needs care here. The product π₊*π₋ equals ½(x² − y²) − ixy. Its repulsion with its own complex conjugate is K + K, since the two imaginary cross terms cancel. Thus K± = 2K. The spacing is twice the exchange integral of the real orbitals, or once that of the complex ones.

Q: What does this give for actual oxygen?

A: I take a bond length of 0.121 nm and orbitals from a restricted open-shell Hartree–Fock calculation on the triplet, in the cc-pVTZ basis. The integrals are J_xx = 16.821 eV and J_xy = 15.527 eV. Their difference is 1.294 eV, so K = 0.647 eV. The model puts the singlets at

2K = 1.294 eV and 4K = 2.588 eV.

The measured values are 0.98 and 1.63 eV. The model is too high by 0.31 and 0.96 eV, or 32% and 59% of the measured values. The smaller cc-pVDZ basis gives K = 0.6465 eV and the larger cc-pVQZ basis 0.6469 eV, so the basis matters little for K. J_xx and J_xy each fall by 0.004 eV in cc-pVQZ, and S, used below, by 0.002 eV.

Q: Then adjust K. Orbitals are approximate anyway.

A: No value of K can repair it. The model's ratio of excitation energies is 4K/2K = 2, while the measured ratio is 1.63/0.98 = 1.66. The measured spacings are 0.98 and 0.65 eV. Fitting the first singlet would put the second at 1.96 eV; fitting the second would put the first at 0.815 eV. Something outside the model must act differently on the three terms.

Q: Which omission would you try first?

A: The bonding π pair, which lies close by in space and is full. Call its orbitals u_x, u_y, and now call the antibonding ones g_x, g_y. Six electrons in these four orbitals can form u⁴g², u³g³ or u²g⁴. The middle configuration has an odd number of u electrons, hence odd parity, and cannot mix with the other two. The last has a full g pair and two electrons in the u pair, so by the same counting it contains each of our three terms once. For each term there is a 2×2 problem, with a coupling W and a configuration gap G.

Q: Why should W depend on the term?

A: Because moving two electrons from u to g can be done along different routes. For the triplet with both unpaired spins up, the spin-down electrons in u_x and u_y move to g_x and g_y. The rule for determinants differing in two spin orbitals gives, up to an irrelevant overall sign,

W(³Σ⁻) = (u_xg_x|u_yg_y) − (u_xg_y|u_yg_x).

For the singlets, combine u⁴g_x² ± u⁴g_y² with u_x²g⁴ ± u_y²g⁴, each divided by √2. Going from g_x² to u_x² moves the pair u_y² into g_y². Going from g_x² to u_y² moves u_x² into g_y². Pairs of electrons move without sign changes, so

W = (u_yg_y|u_yg_y) ± (u_xg_y|u_xg_y),

with plus for Σ⁺ and minus for Δ.

Write the orbitals as u_x = a cos φ, u_y = a sin φ, g_x = b cos φ, g_y = b sin φ. Their products are

u_xg_x = ½ab(1 + cos 2φ)
u_yg_y = ½ab(1 − cos 2φ)
u_xg_y = u_yg_x = ½ab sin 2φ.

Let S be the self-repulsion of ½ab, and D that of ½ab cos 2φ. The sin 2φ distribution has the same D, by the 45° turn. The axial and cos 2φ parts have no mutual repulsion, since a 90° turn reverses the sign of one of them. The integrals are then

(u_yg_y|u_yg_y) = S + D
(u_xg_x|u_yg_y) = S − D
(u_xg_y|u_xg_y) = (u_xg_y|u_yg_x) = D,

and the couplings are

W(³Σ⁻) = (S − D) − D = S − 2D
W(¹Δ) = (S + D) − D = S
W(¹Σ⁺) = (S + D) + D = S + 2D.

Q: And the gap? If that varies too, the pattern could be undone.

A: It varies slightly. Let J_u, J_g be the xy Coulomb integrals of the two pairs and K_u, K_g their exchange integrals. A full pair of orbitals holds four electrons with repulsion

2J_xx + 4J_xy − 2K = 2(J_xy + 2K) + 4J_xy − 2K = 6J_xy + 2K.

One electron in g interacts with the full u pair by some amount X. By axial symmetry, one electron in u interacts with the full g pair by the same X. Number the terms m = 0, 1, 2 upward from the triplet, so that two electrons in an open pair repel by J_xy + (2m − 1)K. With one-electron energies h_u and h_g, which include the field of the five inner orbitals,

E(u⁴g²) = 4h_u + 2h_g + 6J_u + 2K_u + 2X + J_g + (2m − 1)K_g
E(u²g⁴) = 2h_u + 4h_g + 6J_g + 2K_g + 2X + J_u + (2m − 1)K_u.

Subtracting the first from the second,

G_m = 2(h_g − h_u) + 5(J_g − J_u) + 3(K_g − K_u) + 2m(K_u − K_g).

The lower root of the 2×2 problem lies below E(u⁴g²) by

L = √(G²/4 + W²) − G/2 ≈ W²/G when W is much smaller than G.

If K_u = K_g, the gap is a common G, and to this order the spacings become

first: 2K − [S² − (S − 2D)²]/G = 2K − 4D(S − D)/G
second: 2K − [(S + 2D)² − S²]/G = 2K − 4D(S + D)/G.

The second is smaller by 8D²/G. The sign agrees with the measured order.

Q: A sign is cheap. How large is the effect?

A: For the same orbitals, S = 5.320 eV and D = 0.510 eV. The bonding pair has K_u = 0.609 eV, close to K_g = 0.647 eV. In the order triplet, Δ, Σ⁺:

W = 4.300, 5.320, 6.340 eV
G = 17.050, 16.973, 16.897 eV
L = 1.023, 1.530, 2.114 eV.

For the triplet, for instance, √(8.525² + 4.300²) − 8.525 = 1.023 eV. The spacings are now

1.294 − (1.530 − 1.023) = 0.787 eV
1.294 − (2.114 − 1.530) = 0.710 eV,

and the singlets lie at 0.79 and 1.50 eV. The ratio has fallen from 2 to 1.90.

Q: That is a poor match to 1.66. Your simple estimate may even have flattered it.

A: It did. The estimate 8D²/G gives a difference between the spacings of 0.122 eV, while the full 2×2 result is 0.078 eV. Using W²/G with the actual gaps gives about 0.13 eV, so the slight variation of G is not to blame. The reduction comes from the terms beyond second order, because W/G is between 0.25 and 0.38 and is not very small.

The measured difference is 0.98 − 0.65 = 0.33 eV. This mixing supplies about a quarter of it. It is not the only mixing of this size. Moving the 3σg pair into g gives a closed-shell configuration, which contains Σ⁺ alone and lowers only that term. By itself it makes the spacings differ by 0.114 eV, and together with the π mixing by 0.129 eV. Return to the π mixing. Its larger effect is to shrink both spacings, and it takes the first one below the measured value.

Q: Does the mixing break the equality at every bond length?

A: Consider the opposite limit, atoms far apart with negligible overlap. Take the bonding and antibonding orbitals there to be equal sums and differences of the same atomic ones, so that G goes to zero. Then L → W, which is linear in D, and both spacings become

2K − 2D.

They are equal again. To find their size, let k be the self-repulsion of the atomic distribution xy on one atom, and k′ its repulsion with the matching distribution on the other. The density b² is half the sum of the two atomic densities, while the product ab is half their difference. This gives K = ½(k + k′) and D = ½(k − k′), so the spacing is 2k′ and vanishes at large separation. This step needs W = S − 2D to be positive. In this limit W = ½(J_xy − k) − ½(J′ − k′), where J_xy is the atomic value and J′ is the repulsion between x² on one atom and y² on the other. The first part is half the repulsion in an antisymmetric two-electron state of one atom, which is positive. The second falls off only as 1/R. In a minimal basis at 0.3 nm the first part is 10.0 eV and W is 7.7 eV, so W is positive. Within this π model the spacings are therefore equal without mixing and again in this limit, but not at the bond length of oxygen.

Q: Return to the real bond. What else have you frozen?

A: The orbitals, first. Optimize them separately for each singlet term, still with one configuration, and keep the x and y orbitals of each pair identical apart from a quarter turn. Then Δ drops by 0.010 eV and Σ⁺ by 0.039 eV. The triplet keeps its Hartree–Fock orbitals. The spacings become 1.284 and 1.265 eV, so relaxation of this restricted kind leaves them nearly equal. It does not cover orbitals in which the full π₊ and π₋ take different shapes, as they can when both outer electrons are in π₊. That freedom lowers Δ by 0.22 eV, to 1.08 eV above the triplet, so orbital relaxation is not negligible.

Next comes correlation involving the other orbitals. I start from the mixed π states and add it by strongly contracted NEVPT2, a second-order perturbation method, in the cc-pVTZ basis. The singlets move to 1.05 and 1.94 eV, with spacings of 1.05 and 0.90 eV and a ratio of 1.86. The first is now near the measured value; the second is still 0.31 eV too high. These values still move with the basis: cc-pVDZ gives 1.07 and 1.96 eV, cc-pVQZ 1.03 and 1.92 eV.

Q: Could the moving nuclei account for that?

A: Not on the evidence of this model. Measured excitations connect lowest vibrational levels, whereas everything above is at a fixed bond length. I computed the mixed-π energies at four bond lengths from 0.113 to 0.125 nm and passed a cubic through them for each term. The minima are at 0.118, 0.119 and 0.121 nm. Letting the bond relax and adding harmonic zero-point energy lowers the excitations by 0.015 and 0.051 eV, relative to vertical excitation at the triplet minimum. If these shifts carry over to the NEVPT2 values, Σ⁺ remains about 0.26 eV too high. The model exaggerates them, because its bond lengths vary too much between terms; the measured bond lengths and frequencies give harmonic shifts of only about 0.007 and 0.02 eV.

The rest must come from what these calculations leave out. A larger set of strongly mixed orbitals supplies part of it. With 3σg and 3σu added to the π orbitals, and orbitals optimized for the average of the states, NEVPT2 in cc-pVTZ gives 0.96 and 1.77 eV, still with a ratio of 1.85. Correlation beyond second order is a further candidate, which I have not isolated. The equal spacing is explained, and one cause of its failure is derived; the full measured difference is not reproduced.

Q: I care about oxygen lying flat on a surface. There the bond axis is no longer an axis of symmetry.

A: Then the equal spacing fails already within one configuration. Let x point towards the surface and y lie parallel to it. Suppose the surface keeps the reflection y → −y, so that it does not mix x with y. Suppose also that it raises x by δ/2, lowers y by δ/2, transfers no charge and leaves the integrals unchanged. The triplet and the open-shell singlet have one electron in each orbital and do not shift. The states xx and yy lie at J_xx ± δ and are coupled by K, so they become

J_xx ± √(K² + δ²).

Measured from the triplet at J_xy − K, and with J_xx = J_xy + 2K, the three singlets are at

2K, 3K − √(K² + δ²), 3K + √(K² + δ²).

At δ = 0 these are 2K, 2K and 4K, as before. For small δ the lower closed-shell singlet falls by δ²/(2K). It meets the triplet when K² + δ² = 9K², or δ = √8 K = 1.83 eV with our K. That number belongs to the unmixed model. Mixing with u²g⁴ lowers the singlets relative to the triplet and brings the crossing down to δ = 1.19 eV, or 1.09 eV if the u pair is split by the same amount, so 1.83 eV is only a rough scale and not a prediction for any surface.

Q: Would hot gas in an oxidation furnace supply singlets anyway?

A: Very few at thermal equilibrium. Take 1300 K, a reasonable temperature for thermal oxidation of silicon, where kT = 0.112 eV. Δ has two states and the triplet three. With the measured energy, and ignoring vibrational and rotational differences,

N(Δ)/N(³Σ⁻) = (2/3) exp(−0.98/0.112) ≈ 1.1×10⁻⁴.

The fixed-orbital value of 1.294 eV would make this about 16 times smaller, so an error of 0.31 eV matters greatly here. A gas excited by a discharge need not follow this ratio. Nor is the ratio a sticking probability: that depends on how the triplet and singlet energies change as the molecule nears the particular surface, and on how readily the spin changes there.
